# Tip Hitting Probability and the Fractal Dimension of Growing Islands, part 2

Atoms deposited on a flat terrace wander until they meet an island, and stay where they stick. The question is how the decay of the most exposed tip's hitting probability fixes the island's fractal dimension $D=\lim_{N\to\infty}\ln N/\ln(R/a)$.

The model is a square lattice of spacing $a$. An island has $N$ occupied sites, and $R$ is the largest distance of an occupied site from the seed at the origin. Walkers are released one at a time from very far away and step to each neighbour with probability $1/4$. A walker that attempts to step onto an occupied site stays where it is, and its site joins the island. Every walker ends on the island, so $N$ counts arrivals as well as occupied sites: this is its double role.

The potential $\phi(\mathbf x)$ is the mean number of visits to the empty site $\mathbf x$ before the walker sticks. It is zero on occupied sites and obeys the lattice Laplace equation on empty ones. A bond from an empty site $\mathbf x$ to an occupied neighbour $\mathbf y$ is struck with probability $\phi(\mathbf x)/4$. With $\sim$ denoting nearest neighbours, the site $\mathbf y$ is struck with probability

$$
h(\mathbf y)=\frac14\sum_{\mathbf x\sim\mathbf y}\phi(\mathbf x),\qquad \sum_{\mathbf y}h(\mathbf y)=1 . \tag{5}
$$

The largest $h(\mathbf y)$ is $p_{\max}$, with the hypothesis

$$
p_{\max}\sim\left(\frac aR\right)^{b}. \tag{6}
$$

The mean advance of the radius per arrival, for a given island, is

$$
\langle\Delta R\rangle=\frac14\sum_{\substack{\mathbf x\to\mathbf y\\ |\mathbf x|>R}}\phi(\mathbf x)\,\bigl(|\mathbf x|-R\bigr)\equiv a\,q . \tag{7}
$$

The factor $g$ is defined by

$$
q=g\,p_{\max}. \tag{8}
$$

If $g$ stays between two positive constants and atoms do not move after sticking, then

$$
D=1+b . \tag{11}
$$

For $q=A(a/R)^b$ with constant $A$, the mean law is

$$
\frac{R^{1+b}}{1+b}=A\,a^{1+b}N
\quad\Longrightarrow\quad
N=\frac{1}{(1+b)A}\left(\frac Ra\right)^{1+b}. \tag{10}
$$

It remains to find $b$.

### The field at a wedge

Suppose that the island, seen from outside, has near its tip the outline of a wedge with interior angle $\alpha$. The empty region has the opening angle $\beta=2\pi-\alpha$. Let $r$ now be the distance from the tip and $\theta$ the angle measured from one face through the empty region. For $a\ll r\ll R$ the continuum Laplace equation applies. Its solutions of the form $r^\lambda\sin\lambda\theta$ vanish at $\theta=0$; they vanish at $\theta=\beta$ too if $\lambda$ is a multiple of $\pi/\beta$. Positive $\phi$ between the faces and a finite potential at the tip select the smallest positive multiple as the leading term:

$$
\phi\simeq C\,r^{\pi/\beta}\sin\frac{\pi\theta}{\beta}. \tag{21}
$$

The amplitude $C$ depends on the whole island. If the island is enlarged without a change of shape, the potential at corresponding points stays the same, because the total flux of a two-dimensional Laplace field does not change under a change of scale and is fixed at one walker. Thus $\phi$ depends on $r/R$, and $C=c\,R^{-\pi/\beta}$ with a number $c$ set by the shape.

Near a face, the first empty site has $\phi\simeq a\,\partial\phi/\partial n$, where $n$ is the distance from the face. It sends $\phi/4$ into the island, and there is one such bond per length $a$. The hitting probability per unit length is therefore $\tfrac14\,\partial\phi/\partial n$. On the face $\theta=0$ the normal derivative is $(1/r)\,\partial\phi/\partial\theta=C(\pi/\beta)r^{\pi/\beta-1}$, and the other face gives the same. The probability of striking within one lattice spacing of the tip is

$$
p_{\max}\simeq2\cdot\frac14\int_0^aC\,\frac{\pi}{\beta}\,r^{\pi/\beta-1}dr
=\frac C2\,a^{\pi/\beta}=\frac c2\left(\frac aR\right)^{\pi/\beta}. \tag{22}
$$

The lattice changes the numerical factor, since the continuum solution is used here down to $r=0$, but it does not change the dependence on $R$. Hence

$$
b=\frac{\pi}{2\pi-\alpha}. \tag{23}
$$

A needle, $\alpha=0$, has $b=1/2$. A right-angled corner has $b=2/3$, and a flat front, $\alpha=\pi$, has $b=1$. A sharper tip sees a wider empty region and loses its share more slowly as the island grows.

For a ramified island one may assume that the envelope of the leading arm acts as a right-angled wedge. Then $D=1+2/3=5/3$. The angle is an assumption that closes the argument; it has not been derived from the growth rule.

### Why a frozen shape may mislead

A needle has dimension 1, not $1+1/2$, and a solid square has dimension 2, not $1+2/3$. Neither contradicts $D=1+b$, because neither shape maintains itself under the growth rule.

To keep a needle a needle, one must discard all atoms that strike its sides. The number of atoms released then grows as $R^{3/2}$, in accordance with the tip law, while the number retained grows as $R$. The double role of $N$ has been lost. To keep a square a square, one must move atoms from the corners to the edges. With the shape held fixed, $R\propto N^{1/2}$, so the actual advance per arrival falls as $a/R$. The corner's hitting probability falls only as $(a/R)^{2/3}$, and so does the $q$ of (7), which comes from a few bonds beside the corners. Moving the atoms has cut the link between $q$ and the growth of the radius. The exponent $b$ has to be taken from islands that grow by their own hitting probabilities.

### Hitting probabilities on the lattice

The hitting probabilities of a finite island can be computed without releasing walkers. Set $a=1$, and define the operator

$$
(\mathcal L\phi)(\mathbf x)=\frac14\sum_{\mathbf x'\sim\mathbf x}\phi(\mathbf x')-\phi(\mathbf x). \tag{24}
$$

On empty sites $\mathcal L\phi=0$. On an occupied site $\phi=0$, and the remaining average over neighbours is $h$. The island therefore acts as a set of point charges $h(\mathbf y)$. The potential of a unit charge is

$$
G(\mathbf x)=\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi}\frac{dk_1dk_2}{(2\pi)^2}\,
\frac{1-\cos(\mathbf k\cdot\mathbf x)}{1-\tfrac12(\cos k_1+\cos k_2)} . \tag{25}
$$

Indeed, $\mathcal L$ multiplies $\cos(\mathbf k\cdot\mathbf x)$ by $\tfrac12(\cos k_1+\cos k_2)-1$ and annihilates the constant. The denominator cancels, and $\mathcal LG$ is the integral of $\cos(\mathbf k\cdot\mathbf x)/(2\pi)^2$, which is one at the origin and zero at all other sites. It follows that

$$
\phi(\mathbf x)=\sum_{\mathbf y}G(\mathbf x-\mathbf y)h(\mathbf y)-V, \tag{26}
$$

with a constant $V$: the difference between $\phi$ and the sum obeys Laplace's equation at every site and grows at most logarithmically, and a lattice function with these two properties is constant. The conditions $\phi=0$ on the $N$ occupied sites and $\sum h=1$ are $N+1$ linear equations for the $N$ charges and $V$.

Solving them for needles of 200 and 400 sites gives, from the ratio of the two tip probabilities, $b=0.501$. Solid squares with sides of 80 and 160 sites give $b=0.672$ at the corner. The wedge formula (23) gives 0.5 and 0.667.

### Islands that grow

Sixteen islands were grown to 700 sites each. At every arrival the linear equations were solved for the current island, and a bond was drawn at random with its probability $\phi/4$. The mean final radius is 33.6 lattice steps. The mean advances $q$ computed from (7) before each arrival add up to 33.9 steps, and the sampling error of the difference is 1.2 steps. The radius thus follows from the hitting probabilities of the outermost bonds.

The ratio of the average $q$ to the average $p_{\max}$ is 0.832 for $N$ between 50 and 200, and 0.808 for $N$ between 350 and 700. The run gives no sampling error for these ratios, so the change of 3 per cent does not establish a drift of $g$. Between these two ranges of $N$, the most exposed tip and the advance of the radius scale alike to within a few per cent.

Straight-line fits of the average $\ln R$ and the average $\ln p_{\max}$ against $\ln N$, for $N$ from 40 to 700, give

$$
D=1.92\pm0.05,\qquad b=0.80\pm0.03,\qquad D-(1+b)=0.12\pm0.03 . \tag{27}
$$

The errors are standard errors, found by leaving out one island at a time. The difference is nearly four times its error, but errors estimated from sixteen islands are themselves uncertain, and another set of islands can shift $D$ by more than 0.1. These are effective exponents of small islands; here they satisfy $D=1+b$ to 0.12.

The slopes themselves show where the difference can come from. The radius grows as $N^{\nu}$ with $\nu=1/1.917=0.522$, and $p_{\max}$ falls as $N^{-0.795/1.917}=N^{-0.415}$. For pure power laws with constant $g$, the relation $dR/dN\propto p_{\max}$ requires $\nu-1=-0.415$. The sum $0.522+0.415=0.937$ misses one by 0.063. Taken at face value, the small fall of $g$ between the middles of the two ranges, $N=125$ and $N=525$, amounts to a slope of $\ln(0.808/0.832)/\ln(525/125)=-0.02$. The advance then falls as about $N^{-0.435}$, and 0.043 of the difference is left.

A constant offset can supply the rest. If $R=\kappa N^{\nu_0}+R_0$, then

$$
\frac{d\ln R}{d\ln N}=\frac{N}{R}\,\nu_0\kappa N^{\nu_0-1}=\nu_0\left(1-\frac{R_0}{R}\right), \tag{28}
$$

while $dR/dN\propto N^{\nu_0-1}$ is free of $R_0$. Matching the advance gives $\nu_0=1-0.435=0.565$, and the fitted slope 0.522 then needs $R_0/R=1-0.522/0.565=0.08$. For the mean radius of about 14 steps found at $N=130$, this is an offset of about one step. That such an offset is the cause is a conjecture; sampling noise in the fitted slopes may contribute as much. If it is right, the dimension free of the offset is near $1/0.565\approx1.8$, closer to the wedge estimate $5/3$ than the direct fit. Islands of this size cannot decide the asymptotic value.

### Arms wider than one atom

On a metal surface an atom may relax locally after sticking, so that arms are several atoms wide. Let the arm width be $w$ and the area per atom $s$. If the arm is regarded as built of square blocks of side $w$, the island contains

$$
M=\frac{Ns}{w^2} \tag{29}
$$

blocks. Assume that blocks take the part of the lattice particles in the mean law, with the same $A$. Replacing $N$ by $M$ and $a$ by $w$ gives

$$
R=w\left[(1+b)A\,\frac{Ns}{w^2}\right]^{1/(1+b)}\propto w^{-(1-b)/(1+b)}N^{1/(1+b)} . \tag{30}
$$

The power of $w$ follows from $1-2/(1+b)=-(1-b)/(1+b)$. The width affects the prefactor and leaves $D$ unchanged, provided that $w$ does not itself grow with the island.

### A silver island on Pt(111)

Consider a ramified silver island on Pt(111) at 130 K. The inputs are rough typical values: atomic spacing 0.277 nm, flux 0.001 ML/s (monolayers per second), terrace diffusion barrier 0.17 eV and attempt rate $10^{13}$ per second. The island is given 600 atoms at a coverage of 0.02 ML, and its arms are taken to be two atomic spacings wide, $w=0.554$ nm. Island size and arm width are chosen here; they are not predicted from the temperature and flux.

The triangular surface has $s=(\sqrt3/2)(0.277\ \text{nm})^2=0.0664\ \text{nm}^2$, so that $M=600\times0.0664/0.554^2=130$. The exponent is taken from the right-angled wedge, $b=2/3$. The average of $q(R/a)^{2/3}$ over the grown islands, for $N$ from 20 to 700, gives $A=0.303$. Then

$$
R=0.554\ \text{nm}\times\left[\tfrac53\times0.303\times130\right]^{3/5}=6.8\ \text{nm}. \tag{31}
$$

A compact disc of 600 atoms would have a radius of 3.6 nm. Doubling the number of atoms multiplies the ramified radius by $2^{3/5}=1.52$, and that of a disc by $2^{1/2}=1.41$.

The lattice islands themselves, at 130 sites and with one lattice step equal to $w$, have a mean radius of 7.8 nm. The formula is 13 per cent below this value. Part of this has a simple reason: $q(R/a)^{2/3}$ falls slowly as these islands grow, so an average dominated by larger islands underestimates $A$ for smaller ones. The scatter among only sixteen islands also enters, so the 13 per cent should not be read as a systematic error of the formula. With $b=1/2$ and the same $A$, (30) would give 8.4 nm, but this is not a consistent alternative. Since $A$ is the average of $q(R/a)^b$, a smaller $b$ also gives a smaller $A$, and the two must be changed together.

Several neglected effects can be sized for the same numbers. Each island collects atoms from an area $Ns/\theta$, where $\theta=0.02$ is the coverage in monolayers; a disc of this area has a radius of 25.2 nm. The fraction of atoms that land inside the island's radius is at most $(6.8/25.2)^2=0.07$, its value at the end of growth. Even if this largest fraction applied throughout the growth and these atoms never fed the leading tips, the radius would still be 6.5 nm instead of 6.8 nm. At most 2 per cent of the atoms land on top of the island.

With the rough barrier, an adatom hops $2.6\times10^6$ times per second. With the diffusion coefficient taken as this rate times one quarter of the squared spacing, the time to cross the collection area, estimated as its squared radius divided by four times the diffusion coefficient, is about 3 ms, compared with a growth time of $0.02/0.001=20$ s. Atoms arrive in the area at a rate of $600/20=30$ per second, so by this estimate about 0.1 adatom is diffusing there at a time. The estimate leaves out the search for a small target. For an absorbing disc of radius $\rho$ in the middle of a much larger collection disc of radius $R_c$, the diffusion equation gives a mean search time of twice the crossing time multiplied by $\ln(R_c/\rho)-3/4$. If the island radius grows as $N^{3/5}$ up to 6.8 nm, an island of 20 atoms has $\rho=0.9$ nm. The search then takes about 17 ms, and about 0.5 adatom is present. Averaged over the whole growth the number is about 0.2. Most atoms therefore find no other adatom in the area when they land. Yet over 600 arrivals more than a hundred pairs are on the terrace together, and some of them meet before they reach the island. Unless such pairs break up again, they start new islands inside the collection area. With stable pairs, these rough inputs would thus not produce a lone island of 600 atoms. That the island stays alone is a separate assumption, which requires that pairs break up quickly or that the flux is much lower. For an edge barrier of 0.4 eV, also a rough value, an edge atom makes 0.06 hops during the whole growth.

A real surface need not obey the simple sticking rule. Atoms with few neighbours can move at corners and edges over lower barriers than the one used here. If this widens the arms, (30) shows the effect: at fixed $N$, $A$ and $b=2/3$, doubling $w$ multiplies the radius by $2^{-1/5}=0.87$. If the motion also favours particular arm directions, which the threefold symmetry of the surface permits, the outline of the tips and with it $b$ may change. The square-lattice value of $A$ is a further model assumption on a triangular surface. The figure of 6.8 nm therefore describes randomly ramified growth of a well separated island. It should not be used when edge atoms move freely, when neighbouring islands begin to compete for the same atoms at the scale of their arms, or when the arms thicken as the island grows.
